**Transfer-matrix search for a trap resonance in a biased film**

The program computes the transmission $T(E)$ of a 3 nm dielectric film with a trap well and finds the complex pole $E_r-i\Gamma/2$. Here $E_r$ is the resonance energy, $\Gamma$ its full width, and $\Gamma_L,\Gamma_R$ are the partial widths for escape to the left and right electrodes. It asserts agreement with adaptive integration of the Schrödinger equation, both for $T$ away from resonance and for the pole. It also asserts that hard-wall levels of a wider well match finite-difference diagonalization, that the peak height and area follow from the partial widths, and that the field derivative of $E_r$ equals minus the mean position. The bare-film transmission is tested against WKB with wall factors. The output shows a peak of 0.986 at $-0.2242$ eV with a width of $2.72\times10^{-7}$ eV, where the bare-film WKB exponential is $3.1\times10^{-17}$. Further lines give the effects of image forces and film mass, and the thermal, phonon and charging scales for comparison. The image potential diverges at the walls and is cut off at the bottom of the electrode band; the factor for $\Gamma$ depends on this choice. The charging scale is that of a state confined to about the well width in all three directions, not of the planar well itself.

## Program and output

```python
"""
Resonant transmission through a biased dielectric film that contains a trap well.

Result under test: the transfer-matrix transmission T(E) has a peak at each
narrow, isolated pole E_r - i*Gamma/2 of the scattering problem, and near it
    T = G_L*G_R / ((E - E_r)^2 + Gamma^2/4),   Gamma = G_L + G_R,
while the single-barrier estimate exp(-2*integral of kappa) is smooth.

Symbols (eV and nm): E energy from the left Fermi level, V potential,
c = hbar^2/m in the film, q = hbar^2*k/m in an electrode, G_L and G_R the
partial widths for escape to the left and right electrode.
The state vector is (psi, c*psi'), continuous at every interface.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma

HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18            # hbar^2/m_e, eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # e^2/(4 pi eps0), eV nm
LENGTH, PHI, FERMI = 3.0, 3.6, 7.0                   # nm, eV, eV
FIELD, MASS = 0.5, 0.5                               # eV/nm, electron masses
CENTRE, WIDTH, DEPTH = 1.4, 0.4, 4.8                 # nm, nm, eV
EPS_OPT, EPS_STATIC = 2.1, 3.9                       # rough silica values
T_USE, PHONON, F_BREAK = 378.0, 0.06, 10.0           # K, eV, MV/cm (rough)


def image_energy(x):
    """Image energy of an electron between two metal planes."""
    u = x / LENGTH
    series = -(digamma(1 + u) + digamma(1 - u) + 2 * np.euler_gamma) / (2 * LENGTH)
    return -COUL / (2 * EPS_OPT) * (1 / (2 * x) + series)


def complex_root(func, start):
    """Newton iteration with a central-difference derivative."""
    energy, d = complex(start), 1e-4
    for _ in range(10):
        energy -= func(energy) * 2 * d / (func(energy + d) - func(energy - d))
    return energy


class Barrier:
    def __init__(self, field=FIELD, centre=CENTRE, width=WIDTH, depth=DEPTH,
                 step=0.01, mass=MASS, image=False):
        self.field, self.h, self.c = field, step, HB2 / mass
        n = int(round(LENGTH / step))
        x = (np.arange(n) + 0.5) * step
        self.edges = np.arange(n + 1) * step
        self.V = PHI - field * x - depth * (np.abs(x - centre) < width / 2)
        if image:
            self.V = np.maximum(self.V + image_energy(x), -FERMI)

    def slices(self, E):
        # the tiny offset keeps sinh(k h)/k finite when E equals V
        k = np.sqrt(2 * (self.V[:, None] - np.atleast_1d(E)) / self.c + 0j) + 1e-30
        sh = np.sinh(k * self.h)
        return np.cosh(k * self.h), sh / (self.c * k), self.c * k * sh

    def matrix(self, E):
        ch, s1, s2 = self.slices(E)
        A, B = np.ones_like(ch[0]), np.zeros_like(ch[0])
        C, D = B.copy(), A.copy()
        for a, b, g in zip(ch, s1, s2):
            A, B, C, D = a * A + b * C, a * B + b * D, g * A + a * C, g * B + a * D
        return A, B, C, D

    def wave(self, E, psi, flux):
        """psi at all slice edges, started at the left electrode."""
        ch, s1, s2 = self.slices(E)
        values = [psi]
        for a, b, g in zip(ch[:, 0], s1[:, 0], s2[:, 0]):
            psi, flux = a * psi + b * flux, g * psi + a * flux
            values.append(psi)
        return np.array(values)

    def q(self, E):
        E = np.asarray(E) + 0j
        return (np.sqrt(2 * HB2 * (E + FERMI)),
                np.sqrt(2 * HB2 * (E + FERMI + self.field * LENGTH)))

    def delta(self, E):
        A, B, C, D = self.matrix(E)
        qL, qR = self.q(E)
        out = qL * D + qR * A + 1j * (C - qL * qR * B)
        return out if np.ndim(E) else out[0]

    def transmission(self, E):
        qL, qR = self.q(E)
        return 4 * (qL * qR).real / np.abs(self.delta(E))**2

    def wall_levels(self, lo, hi):
        """Levels between hard walls: sign changes of B, certified by nodes."""
        def b(E):
            return self.matrix(E)[1][0].real
        grid = np.linspace(lo, hi, int(round((hi - lo) / 0.05)) + 1)
        values = self.matrix(grid)[1].real
        roots = [brentq(b, grid[i], grid[i + 1], xtol=1e-13)
                 for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]

        def nodes(E):
            p = self.wave(E, 0.0, 1.0).real[1:]
            return int(np.sum(p[1:] * p[:-1] < 0))
        assert nodes(hi) - nodes(lo) == len(roots)
        return roots

    def resonance(self, lo=-1.5, hi=1.0):
        levels = self.wall_levels(lo, hi)
        assert len(levels) == 1
        return levels[0], complex_root(self.delta, levels[0])

    def partial_widths(self, pole):
        qL, qR = self.q(pole)
        psi = self.wave(pole, 1.0 + 0j, -1j * qL)
        dens = np.abs(psi)**2
        norm = simpson(dens, x=self.edges)
        mean_x = simpson(dens * self.edges, x=self.edges) / norm
        return qL.real * dens[0] / norm, qR.real * dens[-1] / norm, mean_x

    def wkb(self, E):
        gap = np.maximum(self.V[:, None] - np.atleast_1d(E), 0)
        return np.exp(-2 * self.h * np.sqrt(2 * gap / self.c).sum(axis=0))


def ode_amplitude(E):
    """Incoming amplitude for unit outgoing wave, by adaptive integration."""
    c = HB2 / MASS
    qL = np.sqrt(2 * HB2 * (E + FERMI) + 0j)
    qR = np.sqrt(2 * HB2 * (E + FERMI + FIELD * LENGTH) + 0j)
    y = np.array([1.0 + 0j, 1j * qR])
    cuts = [LENGTH, CENTRE + WIDTH / 2, CENTRE - WIDTH / 2, 0.0]
    for start, stop, well in zip(cuts[:-1], cuts[1:], [0.0, DEPTH, 0.0]):
        def rhs(x, s, well=well):
            return np.array([s[1] / c, 2 * (PHI - FIELD * x - well - E) * s[0]])
        y = solve_ivp(rhs, (start, stop), y, method="DOP853",
                      rtol=1e-12, atol=1e-14).y[:, -1]
    return (y[0] - 1j * y[1] / qL) / 2, qR.real / qL.real


# --- main device: level, pole, widths ---------------------------------------
trap, bare = Barrier(), Barrier(depth=0.0)
wall, pole = trap.resonance()
Er, Gam = pole.real, -2 * pole.imag
GL, GR, mean_x = trap.partial_widths(pole)
peak = float(trap.transmission(Er))
assert Gam > 0 and abs(wall - Er) < 10 * Gam
assert abs((GL + GR) / Gam - 1) < 5e-3
half = trap.transmission(np.array([Er - Gam / 2, Er + Gam / 2])) / peak
assert np.all(np.abs(half - 0.5) < 2e-3)

# --- adaptive integration of the Schroedinger equation as reference ----------
for E in (-1.0, 0.5):
    amp, ratio = ode_amplitude(E)
    assert abs(trap.transmission(E) * abs(amp)**2 / ratio - 1) < 1e-3
ref = complex_root(lambda E: ode_amplitude(E)[0], Er)
assert abs(ref.real - Er) < 1e-6
assert abs(-2 * ref.imag / Gam - 1) < 5e-3
errors = [abs(Barrier(step=s).resonance()[1].real - ref.real) for s in (0.1, 0.05)]
order = np.log2(errors[0] / errors[1])
assert order > 1.8

# --- level finder against finite-difference diagonalization ------------------
wide = Barrier(centre=1.5, width=1.2)
found = wide.wall_levels(-1.9, 2.0)
hf = 0.001
xf = hf * np.arange(1, int(round(LENGTH / hf)))
dist = np.abs(xf - 1.5) - 0.6
inside = np.where(np.abs(dist) < 1e-7, 0.5, (dist < 0).astype(float))
cf = HB2 / MASS
fd = eigh_tridiagonal(cf / hf**2 + PHI - FIELD * xf - DEPTH * inside,
                      np.full(len(xf) - 1, -cf / (2 * hf**2)),
                      eigvals_only=True, select="v", select_range=(-1.9, 2.0))
assert len(fd) == len(found) >= 2
assert np.max(np.abs(fd - np.array(found))) < 1e-3

# --- WKB: good for the bare barrier with wall factors, misses the resonance -----------------------
def wall_factor(E):
    qL, qR = (v.real for v in bare.q(E))
    uL = np.sqrt(2 * cf * (PHI - E))
    uR = np.sqrt(2 * cf * (PHI - FIELD * LENGTH - E))
    return 16 * qL * uL * qR * uR / ((qL**2 + uL**2) * (qR**2 + uR**2))

for E in (-1.2, Er, 0.3):
    assert abs(bare.transmission(E) / (wall_factor(E) * bare.wkb(E)[0]) - 1) < 0.05
scan = np.linspace(-FIELD * LENGTH, 0.0, 1501)
assert np.all(np.diff(bare.wkb(scan)) > 0) and np.all(np.diff(trap.wkb(scan)) > 0)
wkb_bare, wkb_trap = bare.wkb(Er)[0], trap.wkb(Er)[0]
assert peak > 1e6 * wkb_trap

# --- area under the peak, by quadrature in a stretched energy ----------------
cut = np.pi / 2 - 0.01
node, weight = np.polynomial.legendre.leggauss(40)
theta = cut * node
T_theta = trap.transmission(Er + Gam / 2 * np.tan(theta))
area_num = np.sum(cut * weight * T_theta * Gam / 2 / np.cos(theta)**2)
area = 2 * np.pi * GL * GR / Gam
assert abs(area_num / (area * 2 * cut / np.pi) - 1) < 5e-3
T_scan = trap.transmission(scan)
area_scan = T_scan.sum() * (scan[1] - scan[0])
area_bare = simpson(bare.transmission(scan), x=scan)
current = 2 * sc.e**2 / sc.h * area * 1e12

# --- trap position and field -------------------------------------------------
rows = []
for pos in (1.0, 1.4, 1.8):
    dev = Barrier(centre=pos)
    p = dev.resonance()[1]
    a, b, _ = dev.partial_widths(p)
    top = float(dev.transmission(p.real))
    assert abs(top * (a + b)**2 / (4 * a * b) - 1) < 1e-2
    rows.append((pos, p.real, -2 * p.imag, top))
dF = 0.01
slope = (Barrier(field=FIELD + dF).resonance()[1].real
         - Barrier(field=FIELD - dF).resonance()[1].real) / (2 * dF)
assert abs(slope + mean_x) < 3e-3

# --- size of what the model leaves out ---------------------------------------
nn, xi = np.arange(1, 200001) * LENGTH, 0.8
direct = -COUL / (2 * EPS_OPT) * (1 / (2 * xi) + np.sum(nn / (nn**2 - xi**2) - 1 / nn))
assert abs(direct - image_energy(xi)) < 1e-8
pole_im = Barrier(image=True).resonance()[1]
bare_im = Barrier(depth=0.0, image=True).transmission(Er) / bare.transmission(Er)
pole_m = Barrier(mass=0.4).resonance()[1]
kT = sc.k * T_USE / sc.e
life = sc.hbar / (Gam * sc.e)
period = sc.h / (PHONON * sc.e)
binding = PHI - FIELD * CENTRE - Er
radius, kap = WIDTH / 2, np.sqrt(2 * binding / cf)
ks = brentq(lambda k: k * np.cos(k * radius) + kap * np.sin(k * radius),
            np.pi / (2 * radius), np.pi / radius)
sphere = binding + cf * ks**2 / 2
S10 = quad(lambda x: np.sqrt(2 * (PHI - 0.1 * x) / cf), 0, 10.0)[0]

print(f"film thickness {LENGTH:.1f} nm, barrier {PHI:.1f} eV, film mass {MASS:.1f} m_e")
print(f"electrode Fermi energy {FERMI:.1f} eV, electrode mass 1 m_e")
print(f"field {FIELD*10:.1f} MV/cm, bias {FIELD*LENGTH:.2f} V")
print(f"trap: centre {CENTRE:.1f} nm, width {WIDTH:.1f} nm, depth {DEPTH:.1f} eV")
print(f"hbar^2/m_e = {HB2:.6f} eV nm^2; slice {trap.h:.2f} nm")
print(f"hard-wall level = {wall:.8f} eV")
print(f"resonance energy E_r = {Er:.8f} eV")
print(f"(hard-wall level - E_r)/Gamma = {(wall-Er)/Gam:.3f}")
print(f"width Gamma = {Gam:.4e} eV; lifetime = {life*1e9:.3f} ns")
print(f"partial widths: left {GL:.4e} eV, right {GR:.4e} eV")
print(f"peak T: matrices {peak:.5f}, from widths {4*GL*GR/(GL+GR)**2:.5f}")
print(f"reference integration: E_r = {ref.real:.8f} eV, Gamma = {-2*ref.imag:.4e} eV")
print(f"E_r error, slices 0.10 nm: {errors[0]:.2e} eV; 0.05 nm: {errors[1]:.2e} eV")
print(f"observed order of E_r error = {order:.2f}")
print(f"WKB at E_r: bare film {wkb_bare:.3e}, allowed well skipped {wkb_trap:.3e}")
print(f"bare film at E_r: matrices {float(bare.transmission(Er)):.3e}")
print(f"wall factor at E_r = {wall_factor(Er):.3f}")
print(f"peak T / bare WKB = {peak/wkb_bare:.2e}")
print(f"T with trap at E_r - 0.5 eV = {float(trap.transmission(Er-0.5)):.3e}")
print(f"T bare film at E_r - 0.5 eV = {float(bare.transmission(Er-0.5)):.3e}")
print(f"largest T on 1 meV scan = {T_scan.max():.3e}")
print(f"area of peak = {area:.4e} eV; 1 meV scan gives {area_scan:.3e} eV")
print(f"bare-film area over bias window = {area_bare:.3e} eV")
print(f"resonant current, one channel with spin = {current:.3f} pA")
for pos, e, g, top in rows:
    print(f"trap at {pos:.1f} nm: E_r {e:.4f} eV, Gamma {g:.3e} eV, peak T {top:.3e}")
print(f"dE_r/dF = {slope:.4f} nm; mean position = {mean_x:.4f} nm")
print("wide-well test levels (1.2 nm): " + ", ".join(f"{e:.4f}" for e in found) + " eV")
print("same by diagonalization: " + ", ".join(f"{e:.4f}" for e in fd) + " eV")
print(f"image force (eps {EPS_OPT}): E_r shift {pole_im.real-Er:.3f} eV")
print(f"image force: Gamma factor {-2*pole_im.imag/Gam:.2f}, bare T factor {float(bare_im):.2f}")
print(f"film mass 0.4: E_r {pole_m.real:.3f} eV, Gamma factor {-2*pole_m.imag/Gam:.2f}")
print(f"kT at {T_USE:.0f} K = {kT:.4f} eV; kT/Gamma = {kT/Gam:.2e}")
print(f"lifetime / period of {PHONON} eV phonon = {life/period:.2e}")
print(f"charging scale e^2/(4 pi eps w), eps {EPS_STATIC} = {COUL/EPS_STATIC/WIDTH:.2f} eV")
print(f"binding below local band edge = {binding:.3f} eV")
print(f"spherical well, same width and binding: depth {sphere:.2f} eV")
print(f"field / rough breakdown field ({F_BREAK:.0f} MV/cm) = {FIELD*10/F_BREAK:.2f}")
print(f"10 nm spacing, 1 MV/cm, E = 0: log10 WKB T = {-2*S10/np.log(10):.1f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
film thickness 3.0 nm, barrier 3.6 eV, film mass 0.5 m_e
electrode Fermi energy 7.0 eV, electrode mass 1 m_e
field 5.0 MV/cm, bias 1.50 V
trap: centre 1.4 nm, width 0.4 nm, depth 4.8 eV
hbar^2/m_e = 0.076200 eV nm^2; slice 0.01 nm
hard-wall level = -0.22424855 eV
resonance energy E_r = -0.22424867 eV
(hard-wall level - E_r)/Gamma = 0.462
width Gamma = 2.7168e-07 eV; lifetime = 2.423 ns
partial widths: left 1.5168e-07 eV, right 1.2000e-07 eV
peak T: matrices 0.98640, from widths 0.98640
reference integration: E_r = -0.22424867 eV, Gamma = 2.7168e-07 eV
E_r error, slices 0.10 nm: 4.72e-07 eV; 0.05 nm: 2.87e-08 eV
observed order of E_r error = 4.04
WKB at E_r: bare film 3.093e-17, allowed well skipped 5.187e-15
bare film at E_r: matrices 1.188e-16
wall factor at E_r = 3.832
peak T / bare WKB = 3.19e+16
T with trap at E_r - 0.5 eV = 4.272e-15
T bare film at E_r - 0.5 eV = 5.999e-18
largest T on 1 meV scan = 2.948e-07
area of peak = 4.2095e-07 eV; 1 meV scan gives 3.626e-10 eV
bare-film area over bias window = 7.792e-17 eV
resonant current, one channel with spin = 32.616 pA
trap at 1.0 nm: E_r -0.0242 eV, Gamma 4.078e-05 eV, peak T 1.536e-04
trap at 1.4 nm: E_r -0.2242 eV, Gamma 2.717e-07 eV, peak T 9.864e-01
trap at 1.8 nm: E_r -0.4242 eV, Gamma 1.108e-05 eV, peak T 1.753e-04
dE_r/dF = -1.4062 nm; mean position = 1.4062 nm
wide-well test levels (1.2 nm): -1.6117, -0.5474, 1.0908 eV
same by diagonalization: -1.6117, -0.5474, 1.0908 eV
image force (eps 2.1): E_r shift -0.162 eV
image force: Gamma factor 3.96, bare T factor 42.11
film mass 0.4: E_r -0.008 eV, Gamma factor 10.98
kT at 378 K = 0.0326 eV; kT/Gamma = 1.20e+05
lifetime / period of 0.06 eV phonon = 3.51e+04
charging scale e^2/(4 pi eps w), eps 3.9 = 0.92 eV
binding below local band edge = 3.124 eV
spherical well, same width and binding: depth 11.65 eV
field / rough breakdown field (10 MV/cm) = 0.50
10 nm spacing, 1 MV/cm, E = 0: log10 WKB T = -55.3
ALL CHECKS PASSED
```
